# Temperature Rise of a Two-Dimensional Channel Cooled Through Its Interface: a program that tests the result

```python
"""
Result under test: a channel dissipating power density p through an interface
of thermal conductance G is hotter than the dielectric surface by p / G.
For p = 1 mW/um^2 and G = 15 MW/(m^2 K) this is about 67 K.

Symbols: c = heat capacity per area, k = thermal conductivity,
healing length = sqrt(k * sheet thickness / G), overdrive = gate voltage
above threshold. All calculations use SI units. Material parameters are
rough typical values for monolayer MoS2 on SiO2 over silicon.
The program also sizes the effects left out of p / G.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.special import ellipk, j1

# Inputs
power_density = 1e-3 / (1e-6)**2
G = 15e6
length = width = 1e-6
base_temperature = 300.0
sheet_thickness = 0.65e-9
k_sheet = 30.0
areal_heat_capacity = 1.2e-3
oxide_thickness = 90e-9
k_oxide = 1.4
G_lower = 200e6
k_silicon = 140.0
k_air = 0.03
drain_voltage = 5.0
source_density = 1e17
oxide_permittivity = 3.9
breakdown_field = 1e9

# Main result and approach to the steady state
jump = power_density / G
time_constant = areal_heat_capacity / G
times = time_constant * np.array([0.5, 1.0, 2.0, 20.0])
transient = solve_ivp(
    lambda t, y: [(power_density - G * y[0]) / areal_heat_capacity],
    (0.0, times[-1]), [0.0], t_eval=times, rtol=1e-9, atol=1e-9)
assert transient.success
assert np.allclose(transient.y[0], jump * (1 - np.exp(-times / time_constant)),
                   rtol=1e-6)
assert abs(transient.y[0, -1] - jump) < 1e-4
assert abs(jump - 67.0) < 0.5


# Sideways heat flow to contacts held at the base temperature
def contact_formula(conductance):
    healing = np.sqrt(k_sheet * sheet_thickness / conductance)
    ratio = length / (2 * healing)
    plateau = power_density / conductance
    return (healing, plateau * (1 - 1 / np.cosh(ratio)),
            plateau * (1 - np.tanh(ratio) / ratio))


def contact_numerical(conductance, intervals=2000):
    step = length / intervals
    lateral = k_sheet * sheet_thickness / step**2
    bands = np.zeros((3, intervals - 1))
    bands[0, 1:] = -lateral
    bands[1, :] = 2 * lateral + conductance
    bands[2, :-1] = -lateral
    rise = np.zeros(intervals + 1)
    rise[1:-1] = solve_banded((1, 1), bands,
                              np.full(intervals - 1, power_density))
    return rise[intervals // 2], trapezoid(rise, dx=step) / length


# Heat path below the channel interface
area = length * width
radius = np.sqrt(area / np.pi)
oxide_rise = power_density * oxide_thickness / k_oxide
lower_rise = power_density / G_lower
silicon_rise = power_density * radius / k_silicon
simple_below = oxide_rise + lower_rise + silicon_rise


def layer_integrand(x):
    q = x / radius
    lower_ratio = k_oxide / k_silicon + k_oxide * q / G_lower
    th = np.tanh(q * oxide_thickness)
    bessel_ratio = 0.5 if x == 0 else j1(x) / x
    return bessel_ratio * (1 - lower_ratio) * (1 - th) / (1 + lower_ratio * th)


layer_integral = quad(layer_integrand, 0, 20 * radius / oxide_thickness,
                      limit=500, epsabs=1e-10, epsrel=1e-9)[0]
layered_below = power_density * radius / k_oxide * (1 - layer_integral)
assert abs(layered_below / simple_below - 1) < 0.02

# A square source in silicon, integrated from point-source solutions
square_distance_integral = 8 * quad(
    lambda angle: length / (2 * np.cos(angle)), 0, np.pi / 4)[0]
square_rise = power_density * square_distance_integral / (2 * np.pi * k_silicon)
assert abs(square_rise / silicon_rise - 1) < 0.01

total_rise = jump + simple_below
channel_temperature = base_temperature + total_rise
stack_conductance = power_density / total_rise

healing, centre, mean = contact_formula(G)
healing_stack, centre_stack, mean_stack = contact_formula(stack_conductance)
for conductance, expected in ((G, (centre, mean)),
                              (stack_conductance, (centre_stack, mean_stack))):
    assert np.allclose(contact_numerical(conductance), expected, rtol=1e-4)

# Electrical operating point and uneven Joule heating
total_power = power_density * area
current = total_power / drain_voltage
gate_capacitance = oxide_permittivity * const.epsilon_0 / oxide_thickness
overdrive = const.e * source_density / gate_capacitance
mobility = current * length / (width * gate_capacitance *
                               (overdrive * drain_voltage - drain_voltage**2 / 2))
source_factor = (overdrive - drain_voltage / 2) / overdrive
drain_factor = (overdrive - drain_voltage / 2) / (overdrive - drain_voltage)
mean_field = drain_voltage / length
drain_velocity = mobility * mean_field * drain_factor
gate_field = overdrive / oxide_thickness

# Position is scaled by channel length in this integration
delta = 1e-3
potential = solve_ivp(
    lambda x, v: [current * length /
                  (width * mobility * gate_capacitance * (overdrive - v[0]))],
    (0.0, 1.0), [0.0], t_eval=[0.0, delta, 1 - delta, 1.0],
    rtol=1e-10, atol=1e-12)
assert potential.success
v = potential.y[0]
assert abs(v[-1] - drain_voltage) < 1e-6
assert abs((v[1] - v[0]) / delta / drain_voltage - source_factor) < 1e-3
assert abs((v[-1] - v[-2]) / delta / drain_voltage - drain_factor) < 1e-3
assert gate_field < breakdown_field

# Heat leaving from the top face
radiation_fraction = const.sigma * (
    channel_temperature**4 - base_temperature**4) / power_density
air_fraction = 4 * k_air * radius * total_rise / total_power

# Disc heat-flow law: its edge-peaked flux must give a uniform temperature.
# For unit radius the scaled potential at every inner point must be pi^2.
for r in (0.25, 0.5, 0.8):
    disc_integral = quad(
        lambda angle: 4 * np.sin(angle) / (r + np.sin(angle)) *
        ellipk(4 * r * np.sin(angle) / (r + np.sin(angle))**2),
        0, np.pi / 2, points=[np.arcsin(r)], limit=200)[0]
    assert abs(disc_integral / np.pi**2 - 1) < 1e-5
assert radiation_fraction < 0.001 and air_fraction < 0.05

print("INPUTS (material values are rough)")
print(f"Power density: {power_density * 1e-9:.3f} mW/um^2")
print(f"Power density in SI: {power_density:.3e} W/m^2")
print(f"Interface conductance: {G * 1e-6:.1f} MW/(m^2 K)")
print(f"Channel length and width: {length * 1e6:.2f} um")
print(f"Base temperature: {base_temperature:.0f} K")
print(f"Sheet thickness: {sheet_thickness * 1e9:.2f} nm")
print(f"Sheet thermal conductivity: {k_sheet:.1f} W/(m K)")
print(f"Areal heat capacity: {areal_heat_capacity * 1e3:.2f} mJ/(m^2 K)")
print(f"Oxide thickness: {oxide_thickness * 1e9:.0f} nm")
print(f"Oxide thermal conductivity: {k_oxide:.2f} W/(m K)")
print(f"Oxide-silicon conductance: {G_lower * 1e-6:.0f} MW/(m^2 K)")
print(f"Silicon thermal conductivity: {k_silicon:.0f} W/(m K)")
print(f"Air thermal conductivity: {k_air:.3f} W/(m K)")
print(f"Drain voltage: {drain_voltage:.1f} V")
print(f"Source carrier density: {source_density * 1e-4:.2e} cm^-2")
print(f"Oxide relative permittivity: {oxide_permittivity:.1f}")
print(f"Rough oxide breakdown field: {breakdown_field * 1e-8:.0f} MV/cm")
print("MAIN RESULT")
print(f"Interface temperature jump: {jump:.2f} K")
print(f"Time constant, fixed oxide surface: {time_constant * 1e12:.1f} ps")
for trial_G in (10e6, 20e6):
    print(f"Jump for G = {trial_G * 1e-6:.0f} MW/(m^2 K): "
          f"{power_density / trial_G:.1f} K")
print("HEAT PATH BELOW THE INTERFACE")
print(f"Equivalent oxide thickness: {k_oxide / G * 1e9:.1f} nm")
print(f"Equal-area disc radius: {radius * 1e6:.3f} um")
print(f"Oxide rise: {oxide_rise:.2f} K")
print(f"Oxide-silicon interface rise: {lower_rise:.2f} K")
print(f"Silicon spreading rise, disc: {silicon_rise:.2f} K")
print(f"Silicon spreading rise, square: {square_rise:.2f} K")
print(f"Sum below channel interface: {simple_below:.2f} K")
print(f"Layered calculation of that sum: {layered_below:.2f} K")
print(f"Total channel rise: {total_rise:.1f} K")
print(f"Channel temperature: {channel_temperature:.1f} K")
print("COLD CONTACTS")
print(f"Healing length, interface only: {healing * 1e9:.1f} nm")
print(f"Centre rise, interface only: {centre:.2f} K")
print(f"Mean rise, interface only: {mean:.2f} K")
print(f"Mean reduction, interface only: {100 * (1 - mean / jump):.1f} %")
print(f"Stack conductance: {stack_conductance * 1e-6:.2f} MW/(m^2 K)")
print(f"Healing length, whole stack: {healing_stack * 1e9:.1f} nm")
print(f"Mean reduction, whole stack: {100 * (1 - mean_stack / total_rise):.1f} %")
print("ELECTRICAL OPERATING POINT")
print(f"Total power: {total_power * 1e3:.3f} mW")
print(f"Drain current: {current * 1e6:.1f} uA")
print(f"Gate overdrive: {overdrive:.1f} V")
print(f"Gate oxide field: {gate_field * 1e-8:.2f} MV/cm")
print(f"Mean channel field: {mean_field * 1e-8:.3f} MV/cm")
print(f"Implied mobility: {mobility * 1e4:.1f} cm^2/(V s)")
print(f"Drift velocity at drain: {drain_velocity * 100:.2e} cm/s")
print(f"Local/mean power at source: {source_factor:.3f}")
print(f"Local/mean power at drain: {drain_factor:.3f}")
print(f"Local jump from drain-end power: {jump * drain_factor:.1f} K")
print("TOP-FACE LOSSES")
print(f"Radiation / dissipated power: {radiation_fraction:.2e}")
print(f"Air conduction / dissipated power: {100 * air_fraction:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (material values are rough)
Power density: 1.000 mW/um^2
Power density in SI: 1.000e+09 W/m^2
Interface conductance: 15.0 MW/(m^2 K)
Channel length and width: 1.00 um
Base temperature: 300 K
Sheet thickness: 0.65 nm
Sheet thermal conductivity: 30.0 W/(m K)
Areal heat capacity: 1.20 mJ/(m^2 K)
Oxide thickness: 90 nm
Oxide thermal conductivity: 1.40 W/(m K)
Oxide-silicon conductance: 200 MW/(m^2 K)
Silicon thermal conductivity: 140 W/(m K)
Air thermal conductivity: 0.030 W/(m K)
Drain voltage: 5.0 V
Source carrier density: 1.00e+13 cm^-2
Oxide relative permittivity: 3.9
Rough oxide breakdown field: 10 MV/cm
MAIN RESULT
Interface temperature jump: 66.67 K
Time constant, fixed oxide surface: 80.0 ps
Jump for G = 10 MW/(m^2 K): 100.0 K
Jump for G = 20 MW/(m^2 K): 50.0 K
HEAT PATH BELOW THE INTERFACE
Equivalent oxide thickness: 93.3 nm
Equal-area disc radius: 0.564 um
Oxide rise: 64.29 K
Oxide-silicon interface rise: 5.00 K
Silicon spreading rise, disc: 4.03 K
Silicon spreading rise, square: 4.01 K
Sum below channel interface: 73.32 K
Layered calculation of that sum: 73.16 K
Total channel rise: 140.0 K
Channel temperature: 440.0 K
COLD CONTACTS
Healing length, interface only: 36.1 nm
Centre rise, interface only: 66.67 K
Mean rise, interface only: 61.86 K
Mean reduction, interface only: 7.2 %
Stack conductance: 7.14 MW/(m^2 K)
Healing length, whole stack: 52.2 nm
Mean reduction, whole stack: 10.4 %
ELECTRICAL OPERATING POINT
Total power: 1.000 mW
Drain current: 200.0 uA
Gate overdrive: 41.8 V
Gate oxide field: 4.64 MV/cm
Mean channel field: 0.050 MV/cm
Implied mobility: 26.6 cm^2/(V s)
Drift velocity at drain: 1.42e+06 cm/s
Local/mean power at source: 0.940
Local/mean power at drain: 1.068
Local jump from drain-end power: 71.2 K
TOP-FACE LOSSES
Radiation / dissipated power: 1.67e-06
Air conduction / dissipated power: 0.95 %
ALL CHECKS PASSED
```
